\section*{Graphical solution of the Dyson equation and interlacing of its roots}

A self-energy that depends on frequency makes the quasiparticle equation nonlinear, so that one orbital gives rise to several energies. We derive how many there are, where they lie and how the spectral weight of the orbital is shared among them. At each \textbf{Predict}, work out your answer before reading on.

\subsection*{1. Premises}

We set $\hbar=1$, so frequencies are energies; $z$ is a complex frequency and $\omega$ a real one. Consider one spin orbital of energy $\varepsilon$, with free Green's function $G_0(z)=1/(z-\varepsilon)$.

\begin{itemize}
\item[(i)] Neither the one-particle Hamiltonian nor the self-energy connects this orbital to another. The Dyson equation $G=G_0+G_0\Sigma G$ is then a scalar equation.
\item[(ii)] The self-energy is a constant plus a finite number $M\ge1$ of simple poles,
\begin{equation}\label{sigma}
\Sigma(z)=s+\sum_{j=1}^{M}\frac{|U_j|^2}{z-d_j}.
\end{equation}
The energies $\varepsilon$, $s$ and $d_j$ are real constants, and the couplings $U_j$ are complex constants.
\item[(iii)] The poles are distinct, numbered so that $d_1<\dots<d_M$, and every $U_j$ is nonzero.
\end{itemize}

To bring a sum into the form required by (iii), drop the terms with $U_j=0$, merge terms that share a pole by adding their $|U_j|^2$, and count $M$ afterwards. We abbreviate
\begin{equation}
E=\varepsilon+s,\qquad w_j=|U_j|^2>0,\qquad V=\Big(\sum_j w_j\Big)^{1/2},
\end{equation}
and call $E$ the static level. Dividing the Dyson equation by $G_0G$ gives $1/G=1/G_0-\Sigma$, that is,
\begin{equation}\label{f}
G(z)=\frac{1}{f(z)},\qquad f(z)=z-E-\sum_j\frac{w_j}{z-d_j}.
\end{equation}
The poles of $G$ are the zeros of $f$, which are the roots of the quasiparticle equation
\begin{equation}\label{qp}
z-\varepsilon=\Sigma(z).
\end{equation}

\subsection*{2. Counting the roots}

\textbf{Predict.} Clear the denominators in \eqref{f}. What is the degree of the polynomial you obtain, and can this step introduce a false root?

Let $Q(z)=\prod_j(z-d_j)$. Multiplying $f$ by $Q$ cancels each denominator and gives
\begin{equation}\label{P}
P(z)=(z-E)\,Q(z)-\sum_j w_j\prod_{k\ne j}(z-d_k).
\end{equation}
The first term has degree $M+1$ and leading coefficient 1, and the sum has degree $M-1$. By the fundamental theorem of algebra, $P$ has $M+1$ complex zeros, counted with multiplicity.

Away from the points $d_j$ the factor $Q$ is finite and nonzero, so $P$ and $f$ vanish together. A false root would have to sit at one of the $d_j$. There every term of \eqref{P} but one contains a vanishing factor, and
\begin{equation}
P(d_j)=-w_j\prod_{k\ne j}(d_j-d_k)\ne0 .
\end{equation}
Both parts of (iii) enter here: $w_j$ is nonzero, and so is each difference $d_j-d_k$. Hence the zeros of $P$ are the roots of \eqref{qp}, and $G=Q/P$ is a fraction in lowest terms.

\textbf{Predict.} A polynomial with real coefficients can have pairs of complex zeros. Use the sign of $w_j$ to decide whether $P$ has any.

Put $z=\omega+i\eta$. Since $\mathrm{Im}\,[1/(z-d_j)]=-\eta/|z-d_j|^2$,
\begin{equation}
\mathrm{Im}\,f(z)=\eta\Big(1+\sum_j\frac{w_j}{|z-d_j|^2}\Big).
\end{equation}
The bracket exceeds 1, so $f$ cannot vanish unless $\eta=0$. All roots are real. The positive sign of the numerators is needed: for $M=1$, $E=d_1=0$ and a numerator $-1$, one would have $f=z+1/z$, with zeros at $\pm i$.

\subsection*{3. The graphical solution}

On a sheet of paper, draw $\omega$ along the horizontal axis and mark each $d_j$ by a vertical line. The lines cut the axis into $M+1$ open intervals: $M-1$ bounded ones between neighbouring poles, and an unbounded one at each end. The left side of \eqref{qp} is a straight line of slope 1. The roots are the frequencies at which it meets the curve $\Sigma(\omega)$.

\textbf{Predict.} Sketch $\Sigma(\omega)$ in each interval. Does it rise or fall, and what values does it approach at the two ends? How often does the line cross each branch?

Differentiating \eqref{sigma} term by term gives
\begin{equation}\label{slope}
\Sigma'(\omega)=-\sum_j\frac{w_j}{(\omega-d_j)^2}<0,\qquad f'(\omega)=1-\Sigma'(\omega)>1 .
\end{equation}
Every branch of $\Sigma$ falls, and $f$ is strictly increasing on each interval. It therefore has at most one zero there.

Near $d_j$ the $j$th term of $\Sigma$ diverges, while the others stay bounded because their poles lie elsewhere. That term has the sign of $\omega-d_j$. Thus $\Sigma\to+\infty$ just to the right of each pole and $\Sigma\to-\infty$ just to the left. For $|\omega|\to\infty$ every pole term vanishes and $\Sigma\to s$. There are three kinds of branch:
\begin{itemize}
\item On $(-\infty,d_1)$, $\Sigma$ falls from $s$ to $-\infty$, while the line rises from $-\infty$ to a finite value.
\item On $(d_j,d_{j+1})$, $\Sigma$ falls from $+\infty$ to $-\infty$, while the line stays finite.
\item On $(d_M,\infty)$, $\Sigma$ falls from $+\infty$ to $s$, while the line rises from a finite value to $+\infty$.
\end{itemize}
In each case $f$, which is the line minus the curve, runs continuously from $-\infty$ to $+\infty$. By the intermediate value theorem it has at least one zero in the interval, and hence exactly one. Numbering the roots from $0$ to $M$ in increasing order, we have the interlacing
\begin{equation}\label{inter}
\omega_0<d_1<\omega_1<d_2<\dots<\omega_{M-1}<d_M<\omega_M .
\end{equation}
Each root is simple, since $f'\ne0$. The $M+1$ crossings exhaust the $M+1$ zeros of $P$, so that
\begin{equation}\label{fact}
P(z)=\prod_{n=0}^{M}(z-\omega_n).
\end{equation}

\textbf{Predict.} The inner roots are now confined to finite intervals. On which side of $E$ do the two outer roots lie, and how far out can a coupling of total size $V$ push them?

At the lowest root every $d_j-\omega_0$ is positive, and $f(\omega_0)=0$ reads
\begin{equation}\label{low}
E-\omega_0=\sum_j\frac{w_j}{d_j-\omega_0}>0 .
\end{equation}
So $\omega_0$ lies below $E$ as well as below $d_1$. For a lower bound, take the point $L=\min(E,d_1)-V$. It satisfies $L-E\le-V$ and $d_j-L\ge V$ for every $j$, whence
\begin{equation}
f(L)=L-E+\sum_j\frac{w_j}{d_j-L}\le-V+\frac{V^2}{V}=0 .
\end{equation}
Since $f$ increases on $(-\infty,d_1)$, its zero lies at or above $L$. Reversing the signs of all energies exchanges the two ends and gives the corresponding bounds for $\omega_M$:
\begin{align}
\min(E,d_1)-V&\le\omega_0<\min(E,d_1),\label{bl}\\
\max(E,d_M)&<\omega_M\le\max(E,d_M)+V.\label{bu}
\end{align}
Every root now has a finite bracket that contains no other root, and it can be found by bisection of $P$ within that bracket.

\subsection*{4. The weight of each root}

\textbf{Predict.} Expand $f$ about a root. What is the residue of $G$ there? Does a steep branch of $\Sigma$ give a large residue or a small one?

Near a simple zero, $f(z)=f'(\omega_n)(z-\omega_n)+O((z-\omega_n)^2)$. The residue of $G=1/f$, called the weight of the root, is therefore
\begin{equation}\label{Z}
Z_n=\frac{1}{1-\Sigma'(\omega_n)}=\Big(1+\sum_j\frac{w_j}{(\omega_n-d_j)^2}\Big)^{-1}.
\end{equation}
By \eqref{slope}, $0<Z_n<1$. The steeper the branch at the crossing, the smaller the weight.

The numerator of $G=Q/P$ has lower degree than the denominator, and the zeros of $P$ are simple. The partial-fraction expansion then has no polynomial part and one term per root:
\begin{equation}\label{pf}
G(z)=\sum_{n=0}^{M}\frac{Z_n}{z-\omega_n}.
\end{equation}
Define the spectral function by $A(\omega)=-\pi^{-1}\,\mathrm{Im}\,G(\omega+i\eta)$ with $\eta\to0^+$. Each term of \eqref{pf} contributes a Lorentzian of area $Z_n$ and half-width $\eta$, so in the limit
\begin{equation}
A(\omega)=\sum_n Z_n\,\delta(\omega-\omega_n).
\end{equation}

\textbf{Predict.} Can the weights be found from the positions of the roots and poles alone?

They can. The residue of $Q/P$ is $Q(\omega_n)/P'(\omega_n)$, and \eqref{fact} turns this into
\begin{equation}\label{prod}
Z_n=\frac{\prod_j(\omega_n-d_j)}{\prod_{m\ne n}(\omega_n-\omega_m)} .
\end{equation}
By \eqref{inter}, $M-n$ poles and $M-n$ other roots lie above $\omega_n$. Numerator and denominator thus have the same number of negative factors, and the interlacing reproduces $Z_n>0$. The poles of $\Sigma$ are the zeros of $Q$, and hence of $G$: one zero of $G$ separates each pair of neighbouring spectral lines.

\subsection*{5. Sum rules}

\textbf{Predict.} Equations \eqref{f} and \eqref{pf} describe the same function. Compare them far from all roots and poles. What are $\sum_nZ_n$ and $\sum_nZ_n\omega_n$, and at which order do the couplings first appear?

Measure the frequency from the static level, $\zeta=z-E$. For large $|\zeta|$ each pole term expands as $w_j/\zeta+O(\zeta^{-2})$, so
\begin{equation}
f=\zeta\Big(1-\frac{V^2}{\zeta^2}+O(\zeta^{-3})\Big),\qquad
G=\frac1\zeta+\frac{V^2}{\zeta^3}+O(\zeta^{-4}).
\end{equation}
There is no term in $\zeta^{-2}$ in $G$. For $|\zeta|$ larger than every $|\omega_n-E|$, the geometric series applied to \eqref{pf} gives
\begin{equation}
G=\sum_n\frac{Z_n}{\zeta-(\omega_n-E)}=\sum_{k=0}^{\infty}\frac{1}{\zeta^{k+1}}\sum_nZ_n(\omega_n-E)^k .
\end{equation}
The coefficients of a Laurent series are unique, so we may equate them. The orders $\zeta^{-1}$, $\zeta^{-2}$ and $\zeta^{-3}$ give, in turn,
\begin{equation}\label{sums}
\sum_nZ_n=1,\qquad \sum_nZ_n\omega_n=\varepsilon+s,\qquad \sum_nZ_n(\omega_n-E)^2=V^2 .
\end{equation}
In the second rule we have used the first to rewrite $\sum_nZ_n(\omega_n-E)=0$. The weights form a probability distribution. Its mean is the static level, whatever the poles and couplings, and its variance is $V^2$, wherever the poles lie. The pole terms spread the weight of the orbital without moving its centre.

\subsection*{6. The same roots as eigenvalues}

\textbf{Predict.} Which Hermitian matrix of order $M+1$ has the roots of \eqref{qp} as its eigenvalues, and where do the weights appear in it?

Give the orbital the index 0 and introduce one auxiliary state for each pole, coupled to the orbital and to nothing else:
\begin{equation}\label{H}
H_{00}=E,\qquad H_{jj}=d_j,\qquad H_{0j}=H_{j0}^*=U_j ,
\end{equation}
with all other elements zero. The rows of $H\xi=\omega\xi$ are
\begin{equation}
(\omega-E)\,\xi_0=\sum_jU_j\xi_j,\qquad(\omega-d_j)\,\xi_j=U_j^*\xi_0 .
\end{equation}
At $\omega=\omega_n$, which differs from every $d_j$, the second equation gives $\xi_j=U_j^*\xi_0/(\omega_n-d_j)$. The first then becomes $f(\omega_n)\xi_0=0$ and is satisfied. Each root is thus an eigenvalue, and $M+1$ distinct eigenvalues make up the whole spectrum. Normalising the eigenvector requires
\begin{equation}
|\xi_0|^2\Big(1+\sum_j\frac{w_j}{(\omega_n-d_j)^2}\Big)=1 ,
\end{equation}
so $|\xi_0|^2=Z_n$ by \eqref{Z}. The weight is the probability of finding the original orbital in the $n$th eigenvector. If one coupling $U_j$ is set to zero, its auxiliary state becomes an eigenvector with eigenvalue $d_j$ and $\xi_0=0$. It carries no weight, and \eqref{qp} has one root fewer.

\subsection*{7. Which root is the quasiparticle?}

We call a root the quasiparticle if its weight exceeds $1/2$, and the other roots satellites. By the first sum rule, at most one root qualifies.

\textbf{Predict.} Suppose that the static level lies below all poles, $E<d_1$. Can a strong coupling reduce $Z_0$ below $1/2$?

It cannot. Since $d_j-\omega_0\ge d_1-\omega_0>0$, equation \eqref{low} gives
\begin{equation}
\sum_j\frac{w_j}{(d_j-\omega_0)^2}\le\frac{1}{d_1-\omega_0}\sum_j\frac{w_j}{d_j-\omega_0}=\frac{E-\omega_0}{d_1-\omega_0}<1 .
\end{equation}
Inserting this in \eqref{Z} yields
\begin{equation}\label{half}
Z_0>\tfrac12\qquad\text{if }E<d_1 .
\end{equation}
A single pole shows that the bound can be approached. With $M=1$ and $\Delta=(d_1-E)/2$, the condition $P=0$ is the quadratic $(z-E)(z-d_1)=w_1$, and \eqref{prod} supplies the weights:
\begin{equation}\label{two}
\omega_{0,1}=E+\Delta\mp\sqrt{\Delta^2+w_1},\qquad Z_{0,1}=\frac12\Big(1\pm\frac{\Delta}{\sqrt{\Delta^2+w_1}}\Big).
\end{equation}
When the pole meets the static level, $\Delta=0$, the roots are $E\mp|U_1|$ and each has weight $1/2$, so neither is a quasiparticle.

\textbf{Result.} Under (i)--(iii), and for couplings of any size, the equation $\omega-\varepsilon=\Sigma(\omega)$ has $M+1$ roots, all real and simple. One lies between each pair of neighbouring poles, one below $d_1$ and one above $d_M$. Their weights lie strictly between 0 and 1, add up to 1, and place the mean energy at $\varepsilon+s$.

\subsection*{8. Illustration: the $\sigma_g$ level of H$_2$ as the bond is stretched}

We use atomic units, with lengths in bohr and energies in hartree. The model has two fixed protons a distance $R$ apart, two electrons, and four orbitals built from Gaussians with one assumed exponent, $\alpha=0.3$ bohr$^{-2}$, at every $R$. All numbers below belong to this model.

Let $\chi_A$, $\chi_B$ and $\chi_C$ be the function $(2\alpha/\pi)^{3/4}e^{-\alpha r^2}$ centred on the two protons and on the bond midpoint. With $\lambda=\alpha R^2$, the overlap of $\chi_A$ and $\chi_B$ is $S=e^{-\lambda/2}$. With $x$ and $y$ measured perpendicular to the bond from its axis, the orbitals are
\begin{equation}
g,u=\frac{\chi_A\pm\chi_B}{\sqrt{2(1\pm S)}},\qquad p_x=2\sqrt\alpha\,x\chi_C,\qquad p_y=2\sqrt\alpha\,y\chi_C .
\end{equation}
Here $g$ is $\sigma_g$, $u$ is $\sigma_u$, and $p_x,p_y$ form a degenerate $\pi_u$ pair, labelled $p$. No two of the four have the same parities under the three coordinate reflections through the midpoint. The one-electron Hamiltonian, the Fock operator of the configuration $g^2$ and the self-energy built on it are therefore diagonal, and (i) holds.

Write $(12|34)$ for the Coulomb energy between the orbital products $\phi_1\phi_2$ and $\phi_3\phi_4$. For an orbital $v$, let $h_v$ be its kinetic plus nuclear attraction energy, $J_v=(gg|vv)$ and $K_v=(gv|gv)$. The Hartree--Fock energies are $e_v=h_v+2J_v-K_v$, and $K_g=J_g$ gives $e_g=h_g+J_g$. We take $\varepsilon=h_g$ and $s=J_g$, so that $E=e_g$, and define the model self-energy of $g{\uparrow}$ as that of second-order perturbation theory:
\begin{equation}
\Sigma(z)=J_g+\frac12\sum_{kab}\frac{|\langle gk\|ab\rangle|^2}{z+e_k-e_a-e_b}+\frac12\sum_{kla}\frac{|\langle ga\|kl\rangle|^2}{z+e_a-e_k-e_l}.
\end{equation}
Here $k,l$ run over occupied spin orbitals, $a,b$ over empty ones, and $\langle12\|34\rangle=(13|24)-(14|23)$, spin included.

\textbf{Predict.} Use the parities to find the terms that survive. What is $M$?

In the second sum $k,l$ must be the two spin states of $g$, which leaves $(gg|gv)$ with $v$ an empty orbital; this vanishes by parity. In the first sum antisymmetry requires $k=g{\downarrow}$, so $a,b$ have opposite spins. The element $(gv|gv')$ vanishes by parity unless $v=v'$, when it equals $K_v$, and the two orders of $a,b$ cancel the factor $1/2$. Three terms remain. Those of $p_x$ and $p_y$ share a pole and must be merged, which leaves $M=2$ terms with
\begin{equation}
d_1=2e_u-e_g,\quad w_1=K_u^2,\qquad d_2=2e_p-e_g,\quad w_2=2K_p^2 .
\end{equation}

The integrals follow from the Gaussian product rule: a product of two functions $\chi$ is their overlap times a unit Gaussian charge $\rho$ of exponent $2\alpha$, centred halfway between them. Define $c=2\sqrt{\alpha/\pi}$ and $F_n(t)=\int_0^1\tau^{2n}e^{-t\tau^2}d\tau$. The potential of $\rho$ at distance $r$ from its centre is $\sqrt2\,cF_0(2\alpha r^2)$, and two such charges a distance $r$ apart repel with energy $cF_0(\alpha r^2)$. Factors of $x$ come from differentiating with respect to the coordinate $X$ of the centre at $X=0$: $4\alpha x\rho=\partial_X\rho$ and $4\alpha x^2\rho=\rho+\partial_X^2\rho/(4\alpha)$, with $F_0'=-F_1$. The kinetic integrals are $3\alpha/2$ for $\chi_A$, $\alpha S(3-\lambda)/2$ between $\chi_A$ and $\chi_B$, and $5\alpha/2$ for $p_x$. Expanding the orbitals and collecting terms gives
\begin{align}
h_{g,u}&=(h_{AA}\pm h_{AB})/(1\pm S),\\
h_{AA}&=\tfrac32\alpha-\sqrt2\,c\,[1+F_0(2\lambda)],\\
h_{AB}&=S\,[\tfrac12\alpha(3-\lambda)-2\sqrt2\,cF_0(\lambda/2)],\\
h_p&=\tfrac52\alpha-2\sqrt2\,c\,[F_0(\lambda/2)-F_1(\lambda/2)],\\
J_g&=c\,\frac{1+F_0(\lambda)+4SF_0(\lambda/4)+2S^2}{2(1+S)^2},\\
J_u&=c\,\frac{1+F_0(\lambda)-2S^2}{2(1-S^2)},\qquad K_u=c\,\frac{1-F_0(\lambda)}{2(1-S^2)},\\
J_p&=c\,\frac{F_0(\lambda/4)-\frac12F_1(\lambda/4)+\frac56S}{1+S},\qquad K_p=c\sqrt S\,\frac{\frac13+F_1(\lambda/4)}{2(1+S)} .
\end{align}
At four bond lengths these formulas give, in hartree,
\begin{equation*}
\begin{array}{c|rrrr}
R\ (\text{bohr}) & 1.5 & 3.0 & 4.5 & 6.0\\ \hline
E & -0.52355 & -0.35029 & -0.25845 & -0.20454\\
d_1 & 1.22872 & 0.64936 & 0.31725 & 0.15243\\
d_2 & 1.65185 & 1.66498 & 1.68543 & 1.68187\\
|U_1| & 0.11703 & 0.15621 & 0.19842 & 0.22569\\
|U_2| & 0.13677 & 0.09882 & 0.04372 & 0.01224
\end{array}
\end{equation*}

\textbf{Predict.} At each bond length, where do the roots lie, and which is the quasiparticle?

In every column $E<d_1<d_2$ and both couplings are nonzero, so (iii) holds. There are three roots: one below $E$, one between the poles and one above $d_2$. By \eqref{half} the lowest is the quasiparticle. Solving $P=0$ in the brackets \eqref{inter}, \eqref{bl} and \eqref{bu}, and evaluating \eqref{Z}, gives the roots in hartree and their weights:
\begin{equation*}
\begin{array}{c|rrrr}
R\ (\text{bohr}) & 1.5 & 3.0 & 4.5 & 6.0\\ \hline
\omega_0 & -0.53983 & -0.37880 & -0.32108 & -0.31385\\
\omega_1 & 1.23631 & 0.67297 & 0.37888 & 0.26167\\
\omega_2 & 1.66054 & 1.66987 & 1.68643 & 1.68195\\ \hline
Z_0 & 0.99179 & 0.97521 & 0.91150 & 0.81017\\
Z_1 & 0.00419 & 0.02235 & 0.08798 & 0.18979\\
Z_2 & 0.00402 & 0.00244 & 0.00052 & 0.00004
\end{array}
\end{equation*}
From column to column the gap $d_1-E$ narrows and $|U_1|$ grows. The quasiparticle loses weight, and the satellite between the poles gains weight. At $R=6.0$ bohr the three lines have total weight $1.00000$, mean $-0.20454$ hartree and variance $0.05109$ hartree$^2$. These equal 1, $E$ and $|U_1|^2+|U_2|^2$, as \eqref{sums} requires.

\textbf{Predict.} What happens to the roots and weights as $R\to\infty$?

In this limit $S$, $\lambda S$ and every $F_n$ with an argument proportional to $\lambda$ tend to zero. Then $h_g$ and $h_u$ tend to $h_\infty=\frac32\alpha-\sqrt2\,c$, the integrals $J_g$, $J_u$ and $K_u$ tend to $c/2$, and $J_p$ and $K_p$ vanish. Both $e_g$ and $e_u$ approach $h_\infty+c/2$, so $d_1$ meets the static level while $|U_1|\to c/2$. In the matrix \eqref{H} the second auxiliary state decouples at $5\alpha-h_\infty-c/2=1.62$ hartree, and the remaining block is the case $\Delta=0$ of \eqref{two}. The limiting matrix has three distinct eigenvalues, so the roots and weights converge to its values: $Z_2\to0$ and, with energies in hartree,
\begin{equation}
\omega_0\to h_\infty=-0.424,\qquad\omega_1\to h_\infty+c=0.194,\qquad Z_0,Z_1\to\tfrac12 .
\end{equation}
Here $h_\infty$ is the energy of one electron in $\chi_A$ on an isolated proton, and $h_\infty+c$ is the energy needed to add a second electron to that orbital. The $\sigma_g$ level of the dissociated model has no quasiparticle: its weight is shared equally by two lines, one on either side of $d_1$, whose mean is still $\varepsilon+s$.